# Creep of the First Reactant in Under-Dosed Atomic Layer Deposition

## Two limiting cases

A long, narrow pore is open at one end. Its wall takes up reactant A until every site carries an A-terminated group, and the reaction then stops. Suppose that A sticks at once to any vacant site. During a pulse the wall is then saturated from the mouth to a depth $x$ and is bare beyond it. Molecules reach the front by diffusion over the distance $x$, so their supply falls as $1/x$, and

$$\frac{dx}{dt}=\frac{K}{x},\qquad x^2=2Kt, \tag{1}$$

where $K$ is constant at fixed mouth pressure. One pulse on fresh wall reaches $L_A$, with $L_A^2=2Kt_A$.

In atomic layer deposition, pulses of A alternate with pulses of a second reactant B, which converts A-terminated wall into film that can accept A again. If the B pulse is so weak that it does nothing, $n$ pulses of A act as one pulse of length $nt_A$, and A reaches $\sqrt n\,L_A$. If instead B clears the A-terminated wall to the same depth $L_A$, each new A pulse refills what was cleared, and A stays at $L_A$. Between these limits B clears the wall to a depth $L_B<L_A$. The reach of A just after its $n$-th pulse is then

$$x_n^2=L_A^2+(n-1)(L_A^2-L_B^2). \tag{2}$$

Here $L_B$ is the depth to which one B pulse clears a wall that is A-terminated well beyond that depth. The reach $x_n$ marks the end of the A-terminated wall. It is not the depth of the film, since repeated growth needs both reactants and stays within $L_B$.

## Diffusion in the pore

Let the pore be a cylinder of diameter $d$, with gas so thin that molecules hit the wall and not each other. A molecule leaves the wall with direction cosines $\nu$ along the inward normal, $u$ along the axis and $w$ along the circumference, where $\nu^2+u^2+w^2=1$. Under cosine emission the probability per solid angle is $\nu/\pi$. Projected on the tangent plane, this is a uniform density $1/\pi$ on the disk $u^2+w^2<1$.

After a path $\ell$ the molecule meets the wall again when $(d/2-\ell\nu)^2+\ell^2w^2=d^2/4$. Hence

$$\ell=\frac{d\,\nu}{\nu^2+w^2}=\frac{d\,\nu}{1-u^2}. \tag{3}$$

At fixed $u$, $w$ runs between $\pm\sqrt{1-u^2}$. The integral of $\nu=\sqrt{1-u^2-w^2}$ over $w$ is a half-disk area, $\pi(1-u^2)/2$, and that of $\nu^2$ is $\tfrac43(1-u^2)^{3/2}$. The mean path and the mean-square axial jump are therefore

$$\langle\ell\rangle=\frac d\pi\int_{-1}^{1}\frac{\pi}{2}\,du=d, \tag{4}$$

$$\langle \ell^2u^2\rangle=\frac{4d^2}{3\pi}\int_{-1}^{1}\frac{u^2\,du}{\sqrt{1-u^2}}=\frac{4d^2}{3\pi}\,\frac{\pi}{2}=\frac{2d^2}{3}. \tag{5}$$

Molecules leave a thermal wall with a speed distribution proportional to $v f(v)$, where $f$ is the normalized speed distribution in the gas. Its mean of $1/v$ is $\int f\,dv/\int vf\,dv=1/\bar v$, with $\bar v$ the mean gas speed. Speed and direction are independent, so the mean flight time is $d/\bar v$. Successive jumps are independent and have zero mean, which gives

$$D=\frac{\langle \ell^2u^2\rangle}{2d/\bar v}=\frac{d\bar v}{3}. \tag{6}$$

## The reach of a single pulse

Let $c(x,t)$ be the gas density, $\theta(x,t)$ the fraction of wall sites that are A-terminated, and $s$ the number of molecules consumed per wall area in a complete half-reaction. The cross-section is $\pi d^2/4$ and the perimeter is $\pi d$. Conservation of A per unit length reads

$$\frac{\pi d^2}{4}\frac{\partial c}{\partial t}=\frac{\pi d^2}{4}D\frac{\partial^2c}{\partial x^2}-\pi d\,s\frac{\partial\theta}{\partial t}. \tag{7}$$

If the pore stores far less gas than the wall takes up, the left side can be dropped:

$$D\frac{\partial^2c}{\partial x^2}=\frac{4s}{d}\frac{\partial\theta}{\partial t}. \tag{8}$$

For a sharp front at $x$, the density falls linearly from its mouth value $c_0$ to zero at the front. The arriving current $(\pi d^2/4)Dc_0/x$ equals the consumption $\pi d\,s\,dx/dt$, so

$$x\frac{dx}{dt}=\frac{Dc_0d}{4s},\qquad L^2=\frac{Dc_0d\,t}{2s}. \tag{9}$$

This fixes the constant $K$ of (1). The flux striking a surface at the mouth is

$$J=\frac{c_0\bar v}{4}=\frac{p}{\sqrt{2\pi mk_BT}}, \tag{10}$$

where the second form uses $c_0=p/k_BT$ and $\bar v=\sqrt{8k_BT/\pi m}$. Putting $D=d\bar v/3$ and $c_0=4J/\bar v$ into (9) gives

$$L^2=\frac{2}{3}\,\frac{d^2Jt}{s}. \tag{11}$$

The formula holds for each reactant with its own $J$, $t$ and $s$. If the mouth pressure varies slowly during a pulse, $Jt$ becomes $\int J\,dt$, because (9) is linear in $c_0$.

## From one pulse to many

Equation (9) also says what it costs to fill part of a wall. Moving the front through vacant wall from $a$ to $b$ uses

$$\int_a^b2x\,dx=b^2-a^2 \tag{12}$$

of the pulse's total budget $L_A^2$. Wall that is already saturated uses none of it, because no molecules react there. Its resistance to diffusion remains, however, and this is why $x$ in (12) is measured from the mouth and not from the start of the vacant part.

Assume that both reactions are irreversible, that purges are complete, that B does not react with fresh wall, and that A is taken up equally on fresh and on B-treated wall. After the $n$-th A pulse the wall is A-terminated from $0$ to $x_n\ge L_A>L_B$. The B pulse therefore meets a continuous A-terminated wall and clears it from $0$ to $L_B$, in every cycle. The stretch from $L_B$ to $x_n$ is left stranded: it carries A groups that B did not reach.

The next A pulse first refills the cleared part at cost $L_B^2$, then crosses the stranded part free of charge, and spends the rest on fresh wall:

$$L_B^2+(x_{n+1}^2-x_n^2)=L_A^2. \tag{13}$$

Thus $x_{n+1}^2-x_n^2=L_A^2-L_B^2$. Adding this difference $n-1$ times to $x_1^2=L_A^2$ gives (2).

The number of A molecules taken up per pulse is not constant. It is proportional to the newly filled length, $L_B+(x_{n+1}-x_n)$, which shrinks as the front moves inward, because

$$x_{n+1}-x_n=\frac{L_A^2-L_B^2}{x_{n+1}+x_n}. \tag{14}$$

What each pulse adds in equal amount is filled length weighted by depth.

The condition $L_B<L_A$ is essential. If B can clear more than A can fill, it removes all the A termination, and the next A pulse starts again with reach $L_A$. Equation (2) would then wrongly predict a shrinking reach. The law also ends when A arrives at the bottom of the pore.

## Finite sticking probability

Real molecules may strike vacant wall many times before they react. Let $\beta$ be the reaction probability per hit on vacant wall, so that $s\,\partial\theta/\partial t=\beta(c\bar v/4)(1-\theta)$ for A. On wholly vacant wall (8) becomes $D\,\partial^2c/\partial x^2=\beta\bar v c/d$, and the gas density decays over the length

$$\lambda=\sqrt{\frac{Dd}{\beta\bar v}}=\frac{d}{\sqrt{3\beta}}. \tag{15}$$

The same form holds for B on A-terminated wall, with its own $\beta$. The fronts are blurred over lengths of this order, but the budget survives in integrated form. Multiply (8) by $x$ and integrate to the closed end $x=H$, where $\partial c/\partial x=0$. Integration by parts gives

$$\int_0^Hx\frac{\partial^2c}{\partial x^2}dx=\left[x\frac{\partial c}{\partial x}\right]_0^H-\left[c\right]_0^H=c_0-c(H). \tag{16}$$

Define $M=2\int_0^Hx\,\theta\,dx$, which equals $x_n^2$ for a sharp front. From (8), (9) and (16), an A pulse that does not reach the deep end raises $M$ by

$$\Delta M=\frac{Dd}{2s}\int_0^{t_A}c_0\,dt=L_A^2. \tag{17}$$

A B pulse lowers $M$ by $L_B^2(1-q)$, where $q$ is the pulse average of $c(H)/c_0$ for B. This $q$ need not vanish, because B that slips past the A-terminated wall finds nothing to react with. After $n$ A pulses and $n-1$ B pulses,

$$M_n=nL_A^2-(n-1)L_B^2+L_B^2\sum_{j=1}^{n-1}q_j. \tag{18}$$

The sticking probability does not appear explicitly; it enters through $q_j$. When B hardly leaks past the stranded stretch, $\sqrt{M_n}$ follows (2) even though the front is blurred.

## A worked example: titanium dioxide in a deep pore

Take TiO$_2$ grown from TiCl$_4$ (A) and water (B) at 473 K in a pore 100 nm wide and 30 µm deep. A growth of 0.05 nm per cycle at a film density of 3.8 g/cm³ corresponds to $s_A=1.433$ nm⁻². Each titanium atom needs two water molecules over a full cycle, so $s_B=2.865$ nm⁻².

TiCl$_4$ at 0.10 Torr for 50 ms has $J_A=1.1725\times10^{23}$ m⁻² s⁻¹. Water at 0.05 Torr for 35 ms has $J_B=1.9021\times10^{23}$ m⁻² s⁻¹. Equation (11) gives

$$L_A^2=\frac23\,\frac{(10^{-7})^2(1.1725\times10^{23})(0.050)}{1.433\times10^{18}}\ \text{m}^2\approx27.3\ \text{µm}^2, \tag{19}$$

$$L_B^2=\frac23\,\frac{(10^{-7})^2(1.9021\times10^{23})(0.035)}{2.865\times10^{18}}\ \text{m}^2\approx15.5\ \text{µm}^2. \tag{20}$$

Thus $L_A=5.22$ µm and $L_B=3.94$ µm, and the squared reach grows by 11.8 µm² per cycle. After 20 cycles,

$$x_{20}=\sqrt{27.28+19\times11.79}\ \text{µm}=15.85\ \text{µm}. \tag{21}$$

A's reach has tripled, while the film still ends near 3.9 µm. By (14), the newly filled length is $3.94+1.03=4.96$ µm in the second pulse, with unrounded values, and 4.31 µm in the twentieth. Equation (2) puts A at the pore bottom in cycle 76.

A numerical solution of (8) with sticking probabilities of 0.01 for A and 0.02 for B gives the depth at which half the sites are A-terminated:

| A pulse | Equation (2), µm | Half coverage, µm |
|---:|---:|---:|
| 1 | 5.22 | 5.07 |
| 5 | 8.63 | 8.50 |
| 20 | 15.85 | 15.74 |

The differences are smaller than the decay length $\lambda_A=0.58$ µm. One contribution to them can be read from $M$. For a front that falls steadily from $\theta=1$ to $0$, integration by parts gives $M=\int x^2(-\partial\theta/\partial x)\,dx$, the mean-square front position. This is the squared mean position plus the variance, so the mean lies short of $\sqrt M$. The half-coverage depth is the median, and its offset from the mean is the other contribution. It is the larger of the two here, and is not derived.

The moment itself gives $\sqrt{M_{20}}=15.85$ µm, and (18) holds to a relative error of $3.3\times10^{-5}$ over the 20 cycles. With both sticking probabilities lowered to 0.003 and 0.006, the error over five cycles is $4.6\times10^{-5}$. In the 20-cycle run the leakage terms $q_j$ sum to 0.00059, of which the first B pulse supplies 0.00054. In that pulse the stranded stretch is at its shortest, about 1.3 µm or three decay lengths of B. The film falls to half its mouth thickness at 3.83 µm, close to $L_B$.

## What the simple law leaves out

**Mouth resistance.** At the mouth, let $\Gamma$ be the net inward flux. The inward and outward one-way fluxes differ by $\Gamma$ and average $c(0)\bar v/4$, so the inward one is $c(0)\bar v/4+\Gamma/2$. It must equal the supply $c_0\bar v/4$ from outside, hence $c(0)=c_0-2\Gamma/\bar v$. With $\Gamma=Dc(0)/x$ this becomes

$$\Gamma=\frac{Dc_0}{x+a},\qquad a=\frac{2D}{\bar v}=\frac{2d}{3}. \tag{22}$$

The cost of filling wall from $0$ to $x$ is now $\int_0^x2(x'+a)\,dx'=x^2+2ax$. The bookkeeping of (13) carries over, and

$$x_n=\sqrt{a^2+nL_A^2-(n-1)L_B^2}-a, \tag{23}$$

where $L_A$ and $L_B$ are still the values from (11). Here $a=67$ nm, and $x_{20}$ drops by 0.4 %.

Transmission through an open tube of length $L$ offers a check on (6) and (22). With a resistance at each end the flux is $Dc_0/(L+2a)$, and dividing the incident flux $c_0\bar v/4$ by it gives the inverse transmission $1+3L/4d$. For $L=50d$ this is 38.5, against 39.5 from a ballistic calculation. The agreement is within 3 %, but the remaining difference is as large as the end term itself, so $a$ is an estimate of size only, and the true drop in $x_{20}$ may be one or two per cent.

**Narrowing.** After 19 full cycles the film at the mouth is 0.95 nm thick and the diameter there is 98.1 nm. Conductance varies as area times $D$, that is, as $d^3$, so the resistance of the coated part has risen by about 6 %. That part is a quarter of the path to the front. Following the changing diameter cycle by cycle lowers $x_{20}$ by 0.5 %.

**Loss of stranded termination.** Suppose that a fraction $f$ of the stranded groups is lost in each cycle and leaves vacant sites. Refilling them costs $f(x_n^2-L_B^2)$, and (13) becomes

$$x_{n+1}^2=L_A^2+(1-f)(x_n^2-L_B^2). \tag{24}$$

With $y_n=x_n^2-L_B^2$ this reads $y_{n+1}=y_1+(1-f)y_n$, where $y_1=L_A^2-L_B^2$. The geometric sum gives

$$x_n^2=L_B^2+(L_A^2-L_B^2)\frac{1-(1-f)^n}{f}. \tag{25}$$

For $f\to0$ the fraction tends to $n$ and (2) returns. For any $f$ between 0 and 1 the reach has a ceiling. An assumed loss of 1 % per cycle lowers $x_{20}$ by 4.3 %, to 15.2 µm, and sets a ceiling of 34.6 µm in an endless pore. A small loss thus matters more as cycles accumulate.

**Different uptake on fresh wall.** If fresh wall takes up 20 % more A than the film does, the same doses give $x_{20}=14.6$ µm, 8.2 % below (21). Fresh wall then costs 20 % more A to fill, and its first clearing 20 % more B, so the reaches in the first cycle fall to 4.77 and 3.59 µm. Equation (2) with these two values gives 14.5 µm, within 1 % of the tracked reach. In this case the law works better with first-cycle reaches found on the actual wall than with reaches computed from film uptake.

Gas storage, transit time and gas-phase collisions matter much less here. The stored gas is $4\times10^{-5}$ of the wall uptake. Diffusion to $x_{20}$ takes about $x_{20}^2/D=33$ µs, against a 50 ms pulse. For an assumed collision diameter of 0.6 nm, the mean free path of TiCl$_4$ at its own pressure is about 3000 pore diameters. A carrier gas, not included here, would shorten it.

## Relation to real processes

The dimensions are those of a deep pore in anodised alumina, and the growth per cycle and film density are rough typical values. The sticking probabilities are assumed. The pulses are deliberately too short to coat such a pore throughout. Alumina need not take up TiCl$_4$ as TiO$_2$ does, which makes unequal uptake a realistic concern; the assumed 20 % shows its scale. The reaction also releases HCl, which can readsorb and block sites. That effect is not modelled, and its size is not known from this calculation.

Within the model, and with the B pulse held fixed at $L_B<L_A$, a longer A pulse does not deepen the film. It lengthens the stranded stretch, so finding titanium deep in a pore does not show that film has grown there. To bring $L_B$ up to $L_A$ at unchanged pressures, (11) requires the water pulse to be longer by the factor $27.28/15.49=1.76$, or about 62 ms. For sharp fronts, A limits the film depth beyond that point, and its reach no longer creeps. With blurred fronts the water pulse must be slightly longer still, because some water leaks past the A-terminated wall. The numerical output below lists the inputs and the main results.

## Computed values

```
Pore diameter: 100.0 nm; depth: 30.0 um
Temperature: 473.15 K
Pressure A, B: 0.100, 0.050 Torr
Pulse time A, B: 50.0, 35.0 ms
Molecular mass A, B: 189.70, 18.02 u
Growth per full cycle: 0.050 nm
Film density: 3.80 g/cm3; TiO2 mass: 79.87 u
Uptake A, B: 1.433, 2.865 nm^-2
Flux A, B: 1.1725e+23, 1.9021e+23 m^-2 s^-1
Mean speed A: 229.80 m/s
Diffusion coefficient A: 7.6601e-06 m^2/s
Mean-square jump / d^2: 0.666667
Mean chord / d: 1.000000
Tube length / d: 50.0; transmission: 0.02529
Inverse transmission: ballistic 39.536, bulk 37.500, bulk+ends 38.500
LA: 5.2232 um; LB: 3.9358 um
LA^2: 27.2817 um^2; LB^2: 15.4905 um^2
Squared-reach gain per cycle: 11.7912 um^2
Cycle 1: law 5.2232 um; finite-sticking half coverage 5.0661 um
Cycle 2: law 6.2508 um; finite-sticking half coverage 6.1079 um
Cycle 5: law 8.6282 um; finite-sticking half coverage 8.4972 um
Cycle 10: law 11.5500 um; finite-sticking half coverage 11.4285 um
Cycle 20: law 15.8529 um; finite-sticking half coverage 15.7390 um
First cycle reaching pore bottom: 76
Reversed doses, A reach after 10 cycles: 3.9358 um
Sticking A, B: 0.010, 0.020
Gas decay length A, B: 0.5774, 0.4082 um
Moment reach, cycle 20: 15.8529 um
B deep-end relative density, first pulse average: 0.00054
Sum of B deep-end averages, 19 pulses: 0.00059
Largest relative moment error: 3.28e-05
Lower sticking A, B: 0.003, 0.006; moment error over 5 cycles: 4.64e-05
Film half-thickness depth after 19 B pulses: 3.8276 um
Film thickness at mouth after 19 B pulses: 0.950 nm
Mouth added length: 66.67 nm
Mouth resistance, cycle 20: reach 15.7864 um; shift -0.420 %
  Own first LA, LB: 5.1569, 3.8697 um; law from these: 15.7279 um
Narrowing, cycle 20: reach 15.7667 um; shift -0.544 %
  Own first LA, LB: 5.2232, 3.9358 um; law from these: 15.8529 um
Unequal fresh uptake, cycle 20: reach 14.5607 um; shift -8.151 %
  Own first LA, LB: 4.7681, 3.5929 um; law from these: 14.4717 um
Fresh-to-film uptake ratio in that test: 1.20
Stranded termination loss per cycle: 1.0 %
Reach with loss, cycle 20: 15.1723 um; shift -4.293 %
Limiting reach with loss in an endless pore: 34.563 um
Stored gas / wall uptake: 3.562e-05
Diffusion time to cycle-20 reach: 32.81 us
Collision diameter: 0.60 nm; mean free path / pore diameter: 3063.5
```
